**Square-law discharge through a diode-connected thin-film transistor**

For threshold voltage V_T ≥ 0, the overdrive V = V_node − V_T falls from V0 to V1 in the time t = (2C/β)(1/V1 − 1/V0), where C is the capacitance, β the gain factor and βV²/2 the saturation current. The program integrates the circuit equation with a current obtained by quadrature along the channel, and asserts that the crossing time agrees with this formula for two unrelated sets of parameters. For β = 1 µA/V² and C = 1 pF, the fall from 2 to 0.1 V takes 19 µs. Further assertions cover the linear growth of 1/V, the doubling of successive halving times, and the late exponential decay of the node voltage when V_T is negative. A resistor with the same initial current would reach 0.1 V in 3.0 µs. With rough parameters for an indium-gallium-zinc-oxide transistor, subthreshold conduction alone changes the time to 14.4 µs, a mobility rising with gate voltage alone to 29.5 µs, and both together to 21.1 µs. The output also gives the smaller effects of output conductance, contact resistance, device capacitance and temperature.

## Check in Python

```python
"""Discharge of a capacitor C through a diode-connected thin-film transistor.

Result under test: with overdrive V = V_node - V_T, V_T >= 0, and saturation
current I = (beta/2) V^2, the time from V0 to V1 is
    t = (2 C / beta) (1/V1 - 1/V0),
so V(t) = V0 / (1 + t/tau), tau = 2 C / (beta V0): algebraic, not exponential.
Working units: V, microampere, picofarad, microsecond, megaohm.
(1 microampere / 1 picofarad = 1 volt per microsecond.)
"""
import numpy as np
from scipy.constants import e, epsilon_0, k
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(6)


def channel_current(node, threshold, beta):
    """Integrate the mobile charge along the channel up to drain or pinch-off."""
    overdrive = node - threshold
    if overdrive <= 0 or node <= 0:
        return 0.0
    end = min(node, overdrive)
    potential = end * (GAUSS_X + 1) / 2
    return beta * end / 2 * np.sum(GAUSS_W * (overdrive - potential))


def discharge(start, levels, threshold, beta, cap, t_end):
    """Integrate the circuit equation; record when overdrive crosses levels."""
    events = [lambda t, y, level=level: y[0] - threshold - level
              for level in levels]
    sol = solve_ivp(
        lambda t, y: [-channel_current(y[0], threshold, beta) / cap],
        (0, t_end), [start + threshold], method="DOP853",
        rtol=1e-10, atol=1e-13, events=events, dense_output=True)
    assert sol.success
    return sol


def formula_time(start, end, beta, cap):
    return 2 * cap / beta * (1 / end - 1 / start)


def crossing_time(current, start, end, cap):
    """Time for a given current law, from dt = C dV / I."""
    return quad(lambda v: cap / current(v), end, start,
                epsabs=1e-10, epsrel=1e-10, limit=300)[0]


beta, cap, v0, v1, vt = 1.0, 1.0, 2.0, 0.1, 1.0
tau = 2 * cap / (beta * v0)

# Main result: circuit integration against the formula
levels = [1.0, 0.5, 0.25, 0.125, 0.2, v1]
sol = discharge(v0, levels, vt, beta, cap, 30.0)
times = [float(event[0]) for event in sol.t_events]
t_main = times[-1]
assert abs(t_main - formula_time(v0, v1, beta, cap)) < 1e-5
assert abs(t_main - 19.0) < 1e-5

# Unrelated parameters, so that each dependence is exercised
other = discharge(3.1, [0.37], 0.4, 0.7, 2.3, 40.0)
assert abs(other.t_events[0][0] - formula_time(3.1, 0.37, 0.7, 2.3)) < 1e-5

# Algebraic shape: linear reciprocal and doubling half-lives
sample_times = np.array([0.0, 1.0, 3.0, 9.0, 19.0])
sample_v = sol.sol(sample_times)[0] - vt
reciprocal_slopes = np.diff(1 / sample_v) / np.diff(sample_times)
assert np.allclose(reciprocal_slopes, beta / (2 * cap), rtol=1e-6)
halvings = np.diff([0.0] + times[:4])
assert np.allclose(halvings[1:] / halvings[:-1], 2, rtol=1e-5)
rates = [channel_current(v + vt, vt, beta) / (cap * v) for v in (v0, v1)]
assert abs(rates[0] / rates[1] - v0 / v1) < 1e-8

# Resistor with the same initial current
i_start = channel_current(v0 + vt, vt, beta)
i_end = channel_current(v1 + vt, vt, beta)
resistance = v0 / i_start
t_resistor = crossing_time(lambda v: v / resistance, v0, v1, cap)
assert abs(t_resistor - tau * np.log(v0 / v1)) < 1e-7
v_resistor = v0 * np.exp(-t_main / (resistance * cap))

# Weak memory of the starting overdrive
high = discharge(5.0, [v1], vt, beta, cap, 30.0)
t_high = float(high.t_events[0][0])
assert abs(t_high - formula_time(5.0, v1, beta, cap)) < 1e-5
assert t_high < formula_time(np.inf, v1, beta, cap)

# Negative threshold: unsaturated channel, exponential late decay
vt_neg = -0.5
depletion = discharge(v0, [v1], vt_neg, beta, cap, 30.0)
assert len(depletion.t_events[0]) == 0
node_a, node_b = depletion.sol(np.array([15.0, 20.0]))[0]
late_rate = np.log(node_a / node_b) / 5.0
assert abs(late_rate / (beta * abs(vt_neg) / cap) - 1) < 2e-3
v_depletion = float(depletion.sol(t_main)[0]) - vt_neg
test_node = 0.8
assert abs(channel_current(test_node, vt_neg, beta)
           - beta / 2 * ((test_node - vt_neg)**2 - vt_neg**2)) < 1e-12

# Device dimensions in SI units and the mobility they imply
width, length, thickness, overlap = 20e-6, 4e-6, 170e-9, 3e-6
c_ox = 3.9 * epsilon_0 / thickness
mobility = beta * 1e-6 / (c_ox * width / length)
field = (v0 + vt) / thickness
transit = length**2 / (mobility * v1) * 1e6
cap_extra = c_ox * width * (length + overlap) * 1e12
t_cap = formula_time(v0, v1, beta, cap + cap_extra)

# Subthreshold conduction: smooth passage from exponential to square law
swing = 0.15
phi = swing / np.log(10)


def effective_overdrive(v):
    return 2 * phi * np.logaddexp(0, v / (2 * phi))


def smooth_current(v):
    return beta / 2 * effective_overdrive(v)**2


decades = np.log10(smooth_current(-0.75) / smooth_current(-0.75 - swing))
assert abs(decades - 1) < 0.005
assert abs(smooth_current(v0) / i_start - 1) < 1e-5
t_smooth = crossing_time(smooth_current, v0, v1, cap)
t_zero = crossing_time(smooth_current, v0, 0.0, cap)
t_deep = crossing_time(smooth_current, v0, -0.6, cap)
t_deeper = crossing_time(smooth_current, v0, -0.6 - swing, cap)
# Finite depth below threshold leaves a correction of a few per cent.
assert abs(t_deeper / t_deep / 10 - 1) < 0.03

# Mobility rising as a power of overdrive, same current at the start
gamma = 0.2
t_power = crossing_time(
    lambda v: beta / 2 * v**2 * (v / v0)**gamma, v0, v1, cap)
power_formula = (2 * cap / beta * v0**gamma / (1 + gamma)
                 * (v1**(-1 - gamma) - v0**(-1 - gamma)))
assert abs(t_power - power_formula) < 1e-6
t_both = crossing_time(
    lambda v: smooth_current(v) * (effective_overdrive(v) / v0)**gamma,
    v0, v1, cap)

# Output conductance and source contact resistance
lam = 0.02
t_lambda = crossing_time(
    lambda v: beta / 2 * v**2 * (1 + lam * (v + vt)), v0, v1, cap)
r_source = 0.01


def contact_current(v):
    inner = brentq(lambda u: u + r_source * beta * u**2 / 2 - v, 0, v,
                   xtol=1e-14)
    return beta / 2 * inner**2


t_contact = crossing_time(contact_current, v0, v1, cap)
extra_estimate = 2 * cap * r_source * np.log(v0 / v1)
assert abs((t_contact - t_main) / extra_estimate - 1) < 0.02

# Warmer operation with thermally activated mobility
activation, temp_ref, temp_hot = 0.03, 300.0, 330.0
gain_ratio = np.exp(activation * e / k * (1 / temp_ref - 1 / temp_hot))
t_hot = formula_time(v0, v1, beta * gain_ratio, cap)

print(f"Gain factor beta: {beta:.1f} uA/V^2")
print(f"Capacitance: {cap:.1f} pF")
print(f"Start and end overdrive: {v0:.1f}, {v1:.1f} V")
print(f"Threshold voltage: {vt:.1f} V")
print(f"2C/beta: {2 * cap / beta:.1f} V us")
print(f"1/V1 - 1/V0: {1 / v1 - 1 / v0:.1f} 1/V")
print(f"Time scale tau: {tau:.1f} us")
print(f"Discharge time, circuit integration: {t_main:.4f} us")
for t, v in zip(sample_times, sample_v):
    print(f"Overdrive at {t:.0f} us: {v:.4f} V")
print("Successive halving times: "
      + ", ".join(f"{h:.3f}" for h in halvings) + " us")
print(f"Time from 0.2 to 0.1 V: {t_main - times[4]:.3f} us")
print(f"Start and end current: {i_start:.3f}, {i_end:.4f} uA")
print(f"Start and end relative rate: {rates[0]:.3f}, {rates[1]:.3f} 1/us")
print(f"Equivalent initial resistance: {resistance:.2f} Mohm")
print(f"Resistor: time to 0.1 V: {t_resistor:.3f} us")
print(f"Resistor: voltage at the main time: {v_resistor * 1e9:.1f} nV")
print(f"Time to 0.1 V from 5 V overdrive: {t_high:.3f} us")
print(f"Limit for infinite start: {formula_time(np.inf, v1, beta, cap):.1f} us")
print(f"Negative threshold case, V_T: {vt_neg:.1f} V")
print(f"  overdrive at the main time: {v_depletion:.4f} V")
print(f"  late exponential rate of node: {late_rate:.4f} 1/us")
print(f"Channel width, length: {width * 1e6:.0f}, {length * 1e6:.0f} um")
print(f"SiO2 thickness: {thickness * 1e9:.0f} nm")
print(f"Insulator capacitance: {c_ox * 1e5:.1f} nF/cm^2")
print(f"Implied mobility: {mobility * 1e4:.2f} cm^2/Vs")
print(f"Largest insulator field: {field * 1e-8:.3f} MV/cm")
print(f"Transit time scale at 0.1 V: {transit:.3f} us")
print(f"Subthreshold swing: {swing:.2f} V/decade")
print(f"  time with subthreshold conduction: {t_smooth:.2f} us")
print(f"  time to zero overdrive: {t_zero:.2f} us")
print(f"  time ratio for one swing below -0.6 V: {t_deeper / t_deep:.2f}")
print(f"Mobility exponent: {gamma:.1f}")
print(f"  time with rising mobility: {t_power:.2f} us")
print(f"  time with both effects: {t_both:.2f} us")
print(f"Output conductance parameter: {lam:.2f} 1/V")
print(f"  time with output conductance: {t_lambda:.2f} us")
print(f"Source contact resistance: {r_source * 1e3:.0f} kohm")
print(f"  time with contact resistance: {t_contact:.3f} us")
print(f"Gate-source overlap length: {overlap * 1e6:.0f} um")
print(f"  upper bound on added capacitance: {cap_extra * 1e3:.1f} fF")
print(f"  time with that capacitance: {t_cap:.2f} us")
print(f"Mobility activation energy: {activation * 1e3:.0f} meV")
print(f"  reference and hot temperature: {temp_ref:.0f}, {temp_hot:.0f} K")
print(f"  gain ratio hot/reference: {gain_ratio:.3f}")
print(f"  time at the hot temperature: {t_hot:.2f} us")
print("all good")
```

Printed output:

```
Gain factor beta: 1.0 uA/V^2
Capacitance: 1.0 pF
Start and end overdrive: 2.0, 0.1 V
Threshold voltage: 1.0 V
2C/beta: 2.0 V us
1/V1 - 1/V0: 9.5 1/V
Time scale tau: 1.0 us
Discharge time, circuit integration: 19.0000 us
Overdrive at 0 us: 2.0000 V
Overdrive at 1 us: 1.0000 V
Overdrive at 3 us: 0.5000 V
Overdrive at 9 us: 0.2000 V
Overdrive at 19 us: 0.1000 V
Successive halving times: 1.000, 2.000, 4.000, 8.000 us
Time from 0.2 to 0.1 V: 10.000 us
Start and end current: 2.000, 0.0050 uA
Start and end relative rate: 1.000, 0.050 1/us
Equivalent initial resistance: 1.00 Mohm
Resistor: time to 0.1 V: 2.996 us
Resistor: voltage at the main time: 11.2 nV
Time to 0.1 V from 5 V overdrive: 19.600 us
Limit for infinite start: 20.0 us
Negative threshold case, V_T: -0.5 V
  overdrive at the main time: 0.5000 V
  late exponential rate of node: 0.5001 1/us
Channel width, length: 20, 4 um
SiO2 thickness: 170 nm
Insulator capacitance: 20.3 nF/cm^2
Implied mobility: 9.85 cm^2/Vs
Largest insulator field: 0.176 MV/cm
Transit time scale at 0.1 V: 0.163 us
Subthreshold swing: 0.15 V/decade
  time with subthreshold conduction: 14.41 us
  time to zero overdrive: 29.60 us
  time ratio for one swing below -0.6 V: 9.86
Mobility exponent: 0.2
  time with rising mobility: 29.51 us
  time with both effects: 21.12 us
Output conductance parameter: 0.02 1/V
  time with output conductance: 18.51 us
Source contact resistance: 10 kohm
  time with contact resistance: 19.060 us
Gate-source overlap length: 3 um
  upper bound on added capacitance: 28.4 fF
  time with that capacitance: 19.54 us
Mobility activation energy: 30 meV
  reference and hot temperature: 300, 330 K
  gain ratio hot/reference: 1.111
  time at the hot temperature: 17.10 us
all good
```
